# How finely must a Gaussian pseudopotential be tabulated?: a program that tests the result

```python
# Result under test: if f(r) = r V(r) is tabulated and cubic-splined, the
# eigenvalue error is, for small spacing,
#   dE = -(1/720) integral (u^2/r) delta^4 f'''' dr,
# delta = h (linear grid) or h r (logarithmic grid, h = step in ln r).
# u: normalized radial function; V: nonsingular Gaussian pseudopotential.
# The program also finds the spacing that keeps errors below 10 microhartree.
# Hartree atomic units; l is the angular momentum of the channel.
import numpy as np
import sympy as sp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import eval_genlaguerre, gammaln

Z, a, b, C, d, B, g = 4, 10, 8, -5, 7, 20, 6
R_END, R_MIN, TARGET = 4.0, 0.01, 1.0e-5
STATES = [(0, 0, "s level 1"), (0, 1, "s level 2"), (1, 0, "p level 1")]

# Tabulated function and its derivatives, by symbolic differentiation
x = sp.symbols("x", real=True)
deriv = {}
for l in (0, 1):
    expr = (-Z * (1 - sp.exp(-a * x**2)) + a * Z * x**2 * sp.exp(-b * x**2)
            + x * C * sp.exp(-d * x**2))
    if l == 0:
        expr += x * B * sp.exp(-g * x**2)
    for order in (0, 1, 2, 4):
        deriv[l, order] = sp.lambdify(x, sp.diff(expr, x, order), "numpy")
    assert abs(deriv[l, 0](0.0)) < 1e-14
    assert abs(deriv[l, 2](0.0)) < 1e-12   # no linear term in V


def make_table(kind, intervals, l, first_entry_error=0.0):
    """Return a function giving the interpolated r V(r)."""
    if kind == "linear":
        nodes = np.linspace(0.0, R_END, intervals + 1)
    else:
        nodes = np.geomspace(R_MIN, R_END, intervals + 1)
    values = deriv[l, 0](nodes)
    values[0] += first_entry_error
    slopes = ((1, float(deriv[l, 1](nodes[0]))),
              (1, float(deriv[l, 1](nodes[-1]))))
    spline = CubicSpline(nodes, values, bc_type=slopes)

    def interpolated(r):
        y = spline(np.clip(r, nodes[0], nodes[-1]))
        if kind != "linear":
            y = np.where(r < nodes[0], values[0] * r / nodes[0], y)
        return np.where(r > nodes[-1], -float(Z), y)
    return interpolated


def spacing(kind, intervals):
    length = R_END if kind == "linear" else np.log(R_END / R_MIN)
    return length / intervals


# Orthonormal Laguerre basis on composite Gauss quadrature
NBASIS, KAPPA = 50, 5.0
edges = np.concatenate((np.linspace(0, R_END, 161),
                        np.linspace(R_END, 30.0, 53)[1:]))
gx, gw = np.polynomial.legendre.leggauss(16)
half = np.diff(edges) / 2
rq = ((edges[:-1] + half)[:, None] + half[:, None] * gx).ravel()
wq = (half[:, None] * gw).ravel()
phi, dphi, kinetic = {}, {}, {}
n = np.arange(NBASIS)[:, None]
xq = 2 * KAPPA * rq[None, :]
for l in (0, 1):
    norm = np.sqrt(2 * KAPPA) * np.exp(
        0.5 * (gammaln(n + 1) - gammaln(n + 2 * l + 3)))
    lag = eval_genlaguerre(n, 2.0 * l + 2, xq)
    low = eval_genlaguerre(np.maximum(n - 1, 0), 2.0 * l + 3, xq)
    low[0] = 0.0
    envelope = norm * np.exp(-xq / 2) * xq**l
    phi[l] = envelope * xq * lag
    dphi[l] = 2 * KAPPA * envelope * ((l + 1 - xq / 2) * lag - xq * low)
    overlap = (phi[l] * wq) @ phi[l].T
    assert np.max(np.abs(overlap - np.eye(NBASIS))) < 1e-9
    kinetic[l] = (0.5 * (dphi[l] * wq) @ dphi[l].T
                  + (phi[l] * (wq * l * (l + 1) / (2 * rq**2))) @ phi[l].T)


def hamiltonian(l, rv):
    return kinetic[l] + (phi[l] * (wq * rv(rq) / rq)) @ phi[l].T


def fd_levels(l, rv, step, vectors=False):
    """Independent finite-difference solution on a uniform mesh."""
    r = step * np.arange(1, int(round(20.0 / step)))
    diagonal = 1 / step**2 + l * (l + 1) / (2 * r**2) + rv(r) / r
    off = np.full(len(r) - 1, -0.5 / step**2)
    out = eigh_tridiagonal(diagonal, off, eigvals_only=not vectors,
                           select="i", select_range=(0, 1))
    return (r, out[1][:, 0]) if vectors else out


exact, vectors = {}, {}
for l in (0, 1):
    H = hamiltonian(l, deriv[l, 0])
    exact[l], vectors[l] = eigh(H)
    smaller = eigh(H[:40, :40], eigvals_only=True)
    assert np.max(np.abs(smaller[:2] - exact[l][:2])) < 1e-7
    coarse = fd_levels(l, deriv[l, 0], 0.004)
    fine = fd_levels(l, deriv[l, 0], 0.002)
    assert np.max(np.abs((4 * fine - coarse) / 3 - exact[l][:2])) < 1e-6


def table_errors(kind, intervals):
    shift = {}
    for l in (0, 1):
        rv = make_table(kind, intervals, l)
        shift[l] = eigh(hamiltonian(l, rv), eigvals_only=True) - exact[l]
    return np.array([shift[l][k] for l, k, _ in STATES])


print(f"Model: Z={Z}, a={a}, b={b}, d={d}, g={g} bohr^-2; C={C}, B={B} Ha")
print(f"Table end {R_END} bohr; first log node {R_MIN} bohr")
print(f"V(0): s {deriv[0, 1](0.0):.3f} Ha, p {deriv[1, 1](0.0):.3f} Ha")
for l, k, name in STATES:
    print(f"Reference {name}: {exact[l][k]:.7f} Ha")

# Asymptotic law against actual eigenvalue shifts
integrals = {"linear": [], "log": []}
absolute = {"linear": [], "log": []}
print("Linear-grid integral I (Ha/bohr^4), and |I|/integral of modulus:")
for l, k, name in STATES:
    u = vectors[l][:, k] @ phi[l]
    du = vectors[l][:, k] @ dphi[l]
    f4 = deriv[l, 4](rq)
    for kind, scale in (("linear", 1.0), ("log", rq**4)):
        integrand = u**2 / rq * scale * f4
        integrals[kind].append(np.sum(wq * integrand))
        absolute[kind].append(np.sum(wq * np.abs(integrand)))
    V = deriv[l, 0](rq) / rq
    ddu = 2 * (V - exact[l][k] + l * (l + 1) / (2 * rq**2)) * u
    w2 = (2 * (du**2 + u * ddu) / rq - 4 * u * du / rq**2
          + 2 * u**2 / rq**3)
    by_parts = np.sum(wq * w2 * deriv[l, 2](rq))
    I, size = integrals["linear"][-1], absolute["linear"][-1]
    assert abs(by_parts - I) < 0.01 * abs(I) + 1e-4 * size
    print(f"  {name}: I={I:.3f}, by parts {by_parts:.3f}, "
          f"ratio {abs(I) / size:.4f}")

for kind, count in (("linear", 160), ("log", 150)):
    h = spacing(kind, count)
    actual = table_errors(kind, count)
    law = -h**4 / 720 * np.array(integrals[kind])
    # the small second term allows for cancellation inside the integral
    allowed = 0.05 * np.abs(law) + 0.005 * h**4 / 720 * np.array(absolute[kind])
    assert np.all(np.abs(actual - law) < allowed), (kind, actual, law)
    print(f"Law test, {kind}, h={h:.5f}: errors in microhartree")
    for (_, _, name), e, p in zip(STATES, actual, law):
        print(f"  {name}: actual {e * 1e6:.5f}, law {p * 1e6:.5f}")

# Constant V below the first logarithmic node must be harmless
inner_r = R_MIN * (gx + 1) / 2
inner_w = R_MIN * gw / 2
for l, k, _ in STATES:
    u_inner = np.interp(inner_r, np.r_[0.0, rq],
                        np.r_[0.0, vectors[l][:, k] @ phi[l]])
    dV = deriv[l, 0](R_MIN) / R_MIN - deriv[l, 0](inner_r) / inner_r
    assert abs(np.sum(inner_w * u_inner**2 * dV)) < 1e-7

# Scan every interval count; demand that all finer scanned tables pass
safe = {}
for kind, start, samples in (("linear", 16, (20, 40, 80)),
                             ("log", 12, (20, 40, 80))):
    counts = np.arange(start, 161)
    errors = np.array([table_errors(kind, int(c)) for c in counts])
    failed = np.flatnonzero(np.max(np.abs(errors), axis=1) >= TARGET)
    assert len(failed) > 0 and failed[-1] + 1 < len(counts) - 10
    index = failed[-1] + 1
    safe[kind] = int(counts[index])
    unit = "bohr" if kind == "linear" else "in ln r"
    print(f"{kind} scan: h ({unit}), errors s1, s2, p1 (microhartree)")
    for c in samples:
        e = errors[c - start] * 1e6
        print(f"  h={spacing(kind, c):.5f}: {e[0]:.3f}, {e[1]:.3f}, {e[2]:.3f}")
    e = errors[index] * 1e6
    estimate = (720 * TARGET / np.max(np.abs(integrals[kind])))**0.25
    print(f"  SAFE h={spacing(kind, safe[kind]):.5f} {unit}, "
          f"{safe[kind] + 1} entries")
    print(f"  errors there: {e[0]:.3f}, {e[1]:.3f}, {e[2]:.3f}")
    last = errors[index - 1] * 1e6
    print(f"  last failing h={spacing(kind, safe[kind] - 1):.5f}, "
          f"worst error {np.max(np.abs(last)):.3f} microhartree")
    print(f"  estimate of h from leading law: {estimate:.5f}")
    # independent finite-difference shift at the selected spacing
    for j, (l, k, _) in enumerate(STATES):
        rv = make_table(kind, safe[kind], l)
        fd = (fd_levels(l, rv, 0.002) - fd_levels(l, deriv[l, 0], 0.002))[k]
        assert abs(fd - errors[index, j]) < 3e-7

# State-independent guarantee from the largest potential error
dense = np.concatenate((np.geomspace(1e-5, 0.05, 2000),
                        np.linspace(0.05, R_END, 20000)))


def largest_potential_error(kind, count):
    return max(np.max(np.abs(make_table(kind, count, l)(dense)
                             - deriv[l, 0](dense)) / dense) for l in (0, 1))


for kind in ("linear", "log"):
    bound = largest_potential_error(kind, safe[kind])
    assert np.max(np.abs(table_errors(kind, safe[kind]))) <= bound
    print(f"Largest potential error at safe {kind} h: {bound * 1e6:.1f} "
          "microhartree")
certified = next((c for c in range(160, 4001, 20)
                  if largest_potential_error("linear", c) < TARGET), None)
assert certified is not None
print(f"Linear h certified by potential error alone: "
      f"{spacing('linear', certified):.5f} bohr")

# A wrong first entry produces a false singularity and a false cusp
EPS = 0.1
clean = make_table("linear", safe["linear"], 0)
spoiled = make_table("linear", safe["linear"], 0, EPS)
cusps = []
for rv in (clean, spoiled):
    r, u = fd_levels(0, rv, 0.002, vectors=True)
    fit = np.polyfit(r[:3], u[:3] / r[:3], 2)
    cusps.append(fit[1] / fit[2])
assert abs(cusps[0]) < 3e-3
assert abs(cusps[1] - EPS) < 0.05 * EPS
change = (eigh(hamiltonian(0, spoiled), eigvals_only=True)[0]
          - eigh(hamiltonian(0, clean), eigvals_only=True)[0])
near = 0.001
excess = (spoiled(near) - clean(near)) / near
print(f"First-entry error: {EPS} Ha bohr")
print(f"Cusp R'(0)/R(0): clean {cusps[0]:.5f}, spoiled {cusps[1]:.5f} bohr^-1")
print(f"Resulting change of s level 1: {change * 1e6:.3f} microhartree")
print(f"False potential at r={near} bohr: {excess:.3f} Ha")
print("finished without a failed check")
```

Output:

```
Model: Z=4, a=10, b=8, d=7, g=6 bohr^-2; C=-5, B=20 Ha
Table end 4.0 bohr; first log node 0.01 bohr
V(0): s 15.000 Ha, p -5.000 Ha
Reference s level 1: -2.3246694 Ha
Reference s level 2: -0.9775461 Ha
Reference p level 1: -1.7505306 Ha
Linear-grid integral I (Ha/bohr^4), and |I|/integral of modulus:
  s level 1: I=-156.263, by parts -156.263, ratio 0.2704
  s level 2: I=-56.450, by parts -56.450, ratio 0.3491
  p level 1: I=-20.961, by parts -20.961, ratio 0.1255
Law test, linear, h=0.02500: errors in microhartree
  s level 1: actual 0.08502, law 0.08478
  s level 2: actual 0.03076, law 0.03063
  p level 1: actual 0.01143, law 0.01137
Law test, log, h=0.03994: errors in microhartree
  s level 1: actual -0.27987, law -0.27829
  s level 2: actual -0.02010, law -0.01949
  p level 1: actual -0.10141, law -0.10128
linear scan: h (bohr), errors s1, s2, p1 (microhartree)
  h=0.20000: 420.646, 166.533, 66.021
  h=0.10000: 22.745, 8.407, 3.160
  h=0.05000: 1.372, 0.499, 0.186
  SAFE h=0.08163 bohr, 50 entries
  errors there: 9.943, 3.647, 1.364
  last failing h=0.08333, worst error 10.813 microhartree
  estimate of h from leading law: 0.08239
log scan: h (in ln r), errors s1, s2, p1 (microhartree)
  h=0.29957: -1148.258, -184.209, -339.473
  h=0.14979: -58.981, -5.461, -20.344
  h=0.07489: -3.501, -0.265, -1.257
  SAFE h=0.09664 in ln r, 63 entries
  errors there: -9.819, -0.780, -3.494
  last failing h=0.09822, worst error 10.489 microhartree
  estimate of h from leading law: 0.09780
Largest potential error at safe linear h: 11320.1 microhartree
Largest potential error at safe log h: 8617.6 microhartree
Linear h certified by potential error alone: 0.00800 bohr
First-entry error: 0.1 Ha bohr
Cusp R'(0)/R(0): clean -0.00001, spoiled 0.10023 bohr^-1
Resulting change of s level 1: 9.937 microhartree
False potential at r=0.001 bohr: 99.967 Ha
finished without a failed check
```
